# Electrocaloric adiabats from Landau theory, checked by conservation of total entropy: a numerical check

```python
"""
Electrocaloric adiabat of a Landau ferroelectric.
Result under test: dT/dE = -(T/C_E) (dP/dT)_E, integrated in the field E,
conserves the total entropy s = s_lattice(T) - a0 P^2/2, provided C_E is the
heat capacity at constant field.
Free energy density: g = g_lattice(T) + a P^2/2 + b P^4/4 + c P^6/6 - E P,
a = a0 (T - T0), with b > 0, c >= 0, E >= 0, P >= 0.
Units: E in MV/cm, P in uC/cm2, T in K; then E*P is in J/cm3.
The independent road minimises g numerically, differentiates the minimum
with respect to T, and solves for equal entropy.
"""
from dataclasses import dataclass, replace
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

CELL_EDGE_NM = 0.4
CELL_CM3 = (CELL_EDGE_NM * 1e-7) ** 3
EINSTEIN_K = 400.0
CURIE_CONSTANT_K = 1.5e5
EPS0 = const.epsilon_0 * 1e10      # (uC/cm2)/(MV/cm)


@dataclass(frozen=True)
class Film:
    a0: float
    T0: float
    b: float
    c: float
    modes: int = 15
    passive: float = 0.0           # attached heat capacity per film volume


def lattice_free_energy(f, T):
    n = f.modes * const.k / CELL_CM3
    return (n * T * math.log(-math.expm1(-EINSTEIN_K / T))
            - f.passive * T * (math.log(T) - 1))


def lattice_entropy(f, T):
    n, x = f.modes * const.k / CELL_CM3, EINSTEIN_K / T
    return (n * (x / math.expm1(x) - math.log(-math.expm1(-x)))
            + f.passive * math.log(T))


def lattice_heat(f, T):
    n, x = f.modes * const.k / CELL_CM3, EINSTEIN_K / T
    return n * x**2 * math.exp(x) / math.expm1(x)**2 + f.passive


def polarization(f, T, E):
    """Newton iteration from an upper bound of the stable root."""
    a, E = f.a0 * (T - f.T0), max(E, 0.0)
    P = math.sqrt(max(-a, 0.0) / f.b) + (E / f.b) ** (1 / 3)
    if P == 0.0 or (E == 0.0 and a >= 0.0):
        return 0.0
    for _ in range(100):
        step = ((a * P + f.b * P**3 + f.c * P**5 - E)
                / (a + 3 * f.b * P**2 + 5 * f.c * P**4))
        P -= step
        if abs(step) < 1e-13 * P:
            break
    return P


def stiffness(f, T, P):
    return f.a0 * (T - f.T0) + 3 * f.b * P**2 + 5 * f.c * P**4


def pyro(f, T, E):
    P = polarization(f, T, E)
    return -f.a0 * P / stiffness(f, T, P)


def field_heat(f, T, E):
    P = polarization(f, T, E)
    return lattice_heat(f, T) + T * (f.a0 * P)**2 / stiffness(f, T, P)


def total_entropy(f, T, E):
    return lattice_entropy(f, T) - f.a0 * polarization(f, T, E)**2 / 2


def integrate_adiabat(f, T1, E1, E2, steps, use_lattice_heat=False):
    """Fourth-order Runge-Kutta integration in the field."""
    def slope(T, E):
        heat = lattice_heat(f, T) if use_lattice_heat else field_heat(f, T, E)
        return -T / heat * pyro(f, T, E)
    h, T = (E2 - E1) / steps, T1
    fields, temperatures = [E1], [T1]
    for i in range(steps):
        E = E1 + i * h
        k1 = slope(T, E)
        k2 = slope(T + h * k1 / 2, E + h / 2)
        k3 = slope(T + h * k2 / 2, E + h / 2)
        k4 = slope(T + h * k3, E + h)
        T += h * (k1 + 2 * k2 + 2 * k3 + k4) / 6
        fields.append(E1 + (i + 1) * h)
        temperatures.append(T)
    return np.array(fields), np.array(temperatures)


def equal_entropy_temperature(f, T1, E1, E2, entropy=total_entropy):
    s1 = entropy(f, T1, E1)
    return brentq(lambda T: entropy(f, T, E2) - s1, T1 - 40, T1 + 40,
                  xtol=1e-12, rtol=1e-14)


def minimum_free_energy(f, T, E):
    a = f.a0 * (T - f.T0)
    best = minimize_scalar(
        lambda P: a * P**2 / 2 + f.b * P**4 / 4 + f.c * P**6 / 6 - E * P,
        bounds=(0, 60), method="bounded", options={"xatol": 1e-9})
    return lattice_free_energy(f, T) + best.fun


def entropy_from_minimum(f, T, E, h=0.05):
    g = [minimum_free_energy(f, T + j * h, E) for j in (-2, -1, 1, 2)]
    return -(g[0] - 8 * g[1] + 8 * g[2] - g[3]) / (12 * h)


film = Film(a0=1 / (EPS0 * CURIE_CONSTANT_K), T0=400.0, b=1.5e-5, c=1.0e-8)
T_START, E_MAX, STEPS = 420.0, 0.5, 2000

# Stable root against all roots of the polynomial
for T, E in [(340, 0.0), (360, 0.1), (400, 0.01), (420, 0.5), (470, 0.02)]:
    roots = np.roots([film.c, 0, film.b, 0, film.a0 * (T - film.T0), -E])
    real = roots[abs(roots.imag) < 1e-7].real
    assert abs(polarization(film, T, E) - real.max()) < 1e-7

# Entropy, Maxwell relation and heat capacity from the minimised free energy
for T, E in [(370, 0.1), (420, 0.05), (420, 0.5)]:
    assert abs(entropy_from_minimum(film, T, E)
               - total_entropy(film, T, E)) < 1e-7
    d = 0.002
    ds_dE = (entropy_from_minimum(film, T, E + d)
             - entropy_from_minimum(film, T, E - d)) / (2 * d)
    assert abs(ds_dE / pyro(film, T, E) - 1) < 2e-3
    heat = T * (entropy_from_minimum(film, T + 0.5, E)
                - entropy_from_minimum(film, T - 0.5, E))
    assert abs(heat - field_heat(film, T, E)) < 2e-5

# Integrated adiabats against entropy conservation, with field on and off
for T1, E1, E2 in [(360, 0, E_MAX), (420, 0, E_MAX), (450, 0, E_MAX),
                   (420, E_MAX, 0)]:
    T_ode = integrate_adiabat(film, T1, E1, E2, STEPS)[1][-1]
    T_min = equal_entropy_temperature(film, T1, E1, E2, entropy_from_minimum)
    assert abs(T_ode - T_min) < 2e-5
    assert abs(T_ode - equal_entropy_temperature(film, T1, E1, E2)) < 1e-6

# Order of convergence on a smooth path
T_ref = equal_entropy_temperature(film, 450.0, 0, E_MAX)
errors = [abs(integrate_adiabat(film, 450.0, 0, E_MAX, n)[1][-1] - T_ref)
          for n in (320, 640)]
order = math.log2(errors[0] / errors[1])
assert abs(order - 4) < 0.4

# Adiabatic stiffness from neighbouring points of one adiabat
d, E_mid = 0.001, 0.2
P_side = [polarization(film, equal_entropy_temperature(film, T_START, 0, E), E)
          for E in (E_mid - d, E_mid + d)]
T_mid = equal_entropy_temperature(film, T_START, 0, E_mid)
P_mid = polarization(film, T_mid, E_mid)
A_mid = stiffness(film, T_mid, P_mid)
A_s = A_mid + T_mid * (film.a0 * P_mid)**2 / lattice_heat(film, T_mid)
assert abs((P_side[1] - P_side[0]) / (2 * d) * A_s - 1) < 1e-4

# Start at T0: weak-field power law, and integration in P
C_T0 = lattice_heat(film, film.T0)
b_s = film.b + film.a0**2 * film.T0 / (2 * C_T0)
E_weak = 1e-6
rise_weak = equal_entropy_temperature(film, film.T0, 0, E_weak) - film.T0
law_weak = film.T0 * film.a0 / (2 * C_T0) * (E_weak / b_s) ** (2 / 3)
assert abs(rise_weak / law_weak - 1) < 5e-4
T_p, P_end, n_p = film.T0, 25.0, 200
h_p = P_end / n_p


def slope_in_P(T, P):
    return T * film.a0 * P / lattice_heat(film, T)


for i in range(n_p):
    P = i * h_p
    k1 = slope_in_P(T_p, P)
    k2 = slope_in_P(T_p + h_p * k1 / 2, P + h_p / 2)
    k3 = slope_in_P(T_p + h_p * k2 / 2, P + h_p / 2)
    k4 = slope_in_P(T_p + h_p * k3, P + h_p)
    T_p += h_p * (k1 + 2 * k2 + 2 * k3 + k4) / 6
E_end = (film.a0 * (T_p - film.T0) * P_end + film.b * P_end**3
         + film.c * P_end**5)
assert abs(T_p - equal_entropy_temperature(film, film.T0, 0, E_end)) < 1e-8

# Dependence on starting temperature, and the zero-field heat-capacity jump
for T1 in (380.0, 420.0):
    T2 = equal_entropy_temperature(film, T1, 0, E_MAX)
    numeric = (equal_entropy_temperature(film, T1 + 0.1, 0, E_MAX)
               - equal_entropy_temperature(film, T1 - 0.1, 0, E_MAX)) / 0.2
    formula = field_heat(film, T1, 0) / T1 * T2 / field_heat(film, T2, E_MAX)
    assert abs(numeric - formula) < 1e-5
jump = film.T0 * film.a0**2 / (2 * film.b)
T_below = film.T0 - 0.01
jump_numeric = (T_below * (entropy_from_minimum(film, T_below + 0.002, 0, 5e-4)
                - entropy_from_minimum(film, T_below - 0.002, 0, 5e-4)) / 0.004
                - lattice_heat(film, T_below))
assert abs(jump_numeric / jump - 1) < 0.02   # rounding in small differences

# Main path and two common shortcuts
fields, temps = integrate_adiabat(film, T_START, 0, E_MAX, STEPS)
T_end = temps[-1]
rise = T_end - T_START
s_start = total_entropy(film, T_START, 0)
residual = max(abs(total_entropy(film, T, E) - s_start)
               for T, E in zip(temps, fields))
T_wrong = integrate_adiabat(film, T_START, 0, E_MAX, STEPS, True)[1][-1]
drift = total_entropy(film, T_wrong, E_MAX) - s_start
assert drift > 1000 * residual
P_iso = polarization(film, T_START, E_MAX)
C_start = lattice_heat(film, T_START)
rise_iso = T_START * film.a0 * P_iso**2 / (2 * C_start)
integral = sum(quad(lambda E: pyro(film, T_START, E), lo, hi, limit=200)[0]
               for lo, hi in [(0, 0.01), (0.01, 0.05), (0.05, E_MAX)])
assert abs(-T_START / C_start * integral / rise_iso - 1) < 1e-6
cooling = integrate_adiabat(film, T_START, E_MAX, 0, STEPS)[1][-1] - T_START

# Neglected effects, with rough inputs for a perovskite film capacitor
THICK_NM, ELECTRODES_NM, ELECTRODE_HEAT = 300.0, 100.0, 2.8


def modified_rise(f):
    return equal_entropy_temperature(f, T_START, 0, E_MAX) - T_START


rise_electrodes = modified_rise(
    replace(film, passive=ELECTRODE_HEAT * ELECTRODES_NM / THICK_NM))
rise_14 = modified_rise(replace(film, modes=14))

MODULUS_GPA, EXPANSION, Q_SI = 150.0, 1e-5, -0.04
Y, Q = MODULUS_GPA * 1e3, Q_SI * 1e-4       # J/cm3 and (uC/cm2)^-2


def elastic_energy(dT, P_squared):
    return Y * (0.001 - EXPANSION * dT - Q * P_squared)**2


a0_shift = 4 * Y * EXPANSION * Q
mixed = (elastic_energy(1, 100) - elastic_energy(1, 0)
         - elastic_energy(0, 100) + elastic_energy(0, 0)) / 100
assert abs(2 * mixed / a0_shift - 1) < 1e-8
a0_clamped = film.a0 + a0_shift
T0_clamped = T_START - film.a0 * (T_START - film.T0) / a0_clamped
rise_clamped = modified_rise(replace(film, a0=a0_clamped, T0=T0_clamped))

LAYER_NM, LAYER_EPS = 2.0, 50.0
fraction = LAYER_NM / THICK_NM
a_layer = fraction / (LAYER_EPS * EPS0)
film_layer = replace(film, T0=film.T0 - a_layer / film.a0)


def applied_field(E):
    D = polarization(film, T_START, E) + EPS0 * E
    return E * (1 - fraction) + fraction * D / (LAYER_EPS * EPS0)


E_inside = brentq(lambda E: applied_field(E) - E_MAX, 0, E_MAX)
assert abs(polarization(film, T_START, E_inside)
           / polarization(film_layer, T_START, E_MAX) - 1) < 0.01
rise_layer = modified_rise(film_layer)

DIFFUSIVITY, LEAKAGE, COERCIVE, BREAKDOWN = 0.01, 1e-6, 0.05, 1.5
escape_ns = (THICK_NM * 1e-7)**2 / DIFFUSIVITY * 1e9
leak_time = 0.01 * rise * C_start / (LEAKAGE * E_MAX * 1e6)
Ps_360 = polarization(film, 360.0, 0)
switch_heat = 2 * Ps_360 * COERCIVE / lattice_heat(film, 360.0)

print(f"Curie constant: {CURIE_CONSTANT_K:.2e} K; T0: {film.T0:.0f} K")
print(f"a0: {film.a0:.4e} (MV/cm)/(uC/cm2)/K")
print(f"b: {film.b:.2e} (MV/cm)/(uC/cm2)^3")
print(f"c: {film.c:.2e} (MV/cm)/(uC/cm2)^5")
print(f"cell edge: {CELL_EDGE_NM} nm; modes per cell: {film.modes}")
print(f"Einstein temperature: {EINSTEIN_K:.0f} K")
print(f"start: {T_START:.0f} K; field: 0 to {E_MAX} MV/cm; steps: {STEPS}")
print(f"lattice heat capacity at start: {C_start:.4f} J/(cm3 K)")
print(f"zero-field heat-capacity jump at T0: {jump:.4f} J/(cm3 K)")
print("Main adiabat: E (MV/cm), T (K), P (uC/cm2), C_E (J/(cm3 K))")
for i in (0, 200, 400, 800, 1200, 1600, 2000):
    E, T = fields[i], temps[i]
    print(f"  {E:.2f}  {T:.4f}  {polarization(film, T, E):.3f}"
          f"  {field_heat(film, T, E):.4f}")
print(f"temperature rise: {rise:.4f} K")
print(f"k_B times temperature rise: {const.k * rise / const.e:.3e} eV")
T_direct = equal_entropy_temperature(film, T_START, 0, E_MAX, entropy_from_minimum)
print(f"rise from minimised free energy: {T_direct - T_START:.4f} K")
print(f"largest entropy residual: {residual:.1e} J/(cm3 K)")
print(f"rise with lattice C in field form: {T_wrong - T_START:.4f} K")
print(f"entropy drift with lattice C: {drift:.2e} J/(cm3 K)")
print(f"fixed-temperature estimate: {rise_iso:.4f} K")
print(f"P at fixed 420 K and full field: {P_iso:.3f} uC/cm2")
print(f"change on field removal from 420 K: {cooling:.4f} K")
T_exact = equal_entropy_temperature(film, T_START, 0, E_MAX)
for n in (40, 160, 640):
    err = abs(integrate_adiabat(film, T_START, 0, E_MAX, n)[1][-1] - T_exact)
    print(f"error with {n} steps: {err:.1e} K")
print(f"observed order, start 450 K: {order:.2f}")
print(f"b_s / b at T0: {b_s / film.b:.4f}")
print("Start (K) and rise (K) at full field")
for T1 in (360.0, 380.0, 400.0, 420.0, 450.0, 480.0):
    gain = equal_entropy_temperature(film, T1, 0, E_MAX) - T1
    print(f"  {T1:.0f}  {gain:.4f}")
print(f"film: {THICK_NM:.0f} nm; voltage: {E_MAX * THICK_NM / 10:.1f} V")
print(f"electrodes (rough): {ELECTRODES_NM:.0f} nm, {ELECTRODE_HEAT} J/(cm3 K)")
print(f"rise with electrodes: {rise_electrodes:.2f} K")
print(f"clamp (rough): {MODULUS_GPA:.0f} GPa, {EXPANSION:.0e} /K, {Q_SI} m4/C2")
print(f"a0 change by clamp: {100 * a0_shift / film.a0:.1f} %")
print(f"rise with fast in-plane clamp, if b is the clamped value: {rise_clamped:.2f} K")
print(f"interface layers (rough): {LAYER_NM:.0f} nm, permittivity {LAYER_EPS:.0f}")
print(f"rise with interface layers: {rise_layer:.2f} K")
print(f"rise with 14 lattice modes: {rise_14:.2f} K")
print(f"heat escape (diffusivity {DIFFUSIVITY} cm2/s): {escape_ns:.0f} ns")
print(f"leakage (rough): {LEAKAGE:.0e} A/cm2; 1% heating: {leak_time:.2f} s")
print(f"coercive field (rough): {COERCIVE} MV/cm; P_s(360 K): {Ps_360:.2f} uC/cm2")
print(f"heating by one full reversal at 360 K: {switch_heat:.2f} K")
print(f"breakdown (rough): {BREAKDOWN} MV/cm; margin: {BREAKDOWN / E_MAX:.1f}")
print("all tests passed")
```

Output:

```
Curie constant: 1.50e+05 K; T0: 400 K
a0: 7.5294e-05 (MV/cm)/(uC/cm2)/K
b: 1.50e-05 (MV/cm)/(uC/cm2)^3
c: 1.00e-08 (MV/cm)/(uC/cm2)^5
cell edge: 0.4 nm; modes per cell: 15
Einstein temperature: 400 K
start: 420 K; field: 0 to 0.5 MV/cm; steps: 2000
lattice heat capacity at start: 3.0020 J/(cm3 K)
zero-field heat-capacity jump at T0: 0.0756 J/(cm3 K)
Main adiabat: E (MV/cm), T (K), P (uC/cm2), C_E (J/(cm3 K))
  0.00  420.0000  0.000  3.0020
  0.05  420.7976  12.301  3.0408
  0.10  421.3740  16.140  3.0407
  0.20  422.2204  20.509  3.0386
  0.30  422.8765  23.336  3.0368
  0.40  423.4289  25.471  3.0356
  0.50  423.9135  27.205  3.0346
temperature rise: 3.9135 K
k_B times temperature rise: 3.372e-04 eV
rise from minimised free energy: 3.9135 K
largest entropy residual: 6.3e-12 J/(cm3 K)
rise with lattice C in field form: 3.9568 K
entropy drift with lattice C: 3.10e-04 J/(cm3 K)
fixed-temperature estimate: 3.9349 K
P at fixed 420 K and full field: 27.333 uC/cm2
change on field removal from 420 K: -3.9192 K
error with 40 steps: 2.8e-04 K
error with 160 steps: 2.0e-05 K
error with 640 steps: 6.5e-08 K
observed order, start 450 K: 4.00
b_s / b at T0: 1.0254
Start (K) and rise (K) at full field
  360  3.1155
  380  3.4912
  400  3.9374
  420  3.9135
  450  3.8537
  480  3.7661
film: 300 nm; voltage: 15.0 V
electrodes (rough): 100 nm, 2.8 J/(cm3 K)
rise with electrodes: 2.99 K
clamp (rough): 150 GPa, 1e-05 /K, -0.04 m4/C2
a0 change by clamp: -31.9 %
rise with fast in-plane clamp, if b is the clamped value: 2.68 K
interface layers (rough): 2 nm, permittivity 50
rise with interface layers: 3.73 K
rise with 14 lattice modes: 4.19 K
heat escape (diffusivity 0.01 cm2/s): 90 ns
leakage (rough): 1e-06 A/cm2; 1% heating: 0.23 s
coercive field (rough): 0.05 MV/cm; P_s(360 K): 13.39 uC/cm2
heating by one full reversal at 360 K: 0.46 K
breakdown (rough): 1.5 MV/cm; margin: 3.0
all tests passed
```
